# Thomas-Fermi potential of a neutral n-type delta-doped layer

## The situation

Donors are placed in a single atomic plane of an otherwise undoped semiconductor. Each donor gives up an electron. The positive plane attracts these electrons, and their own charge screens it, so they settle into a V-shaped well that the donors create and the electrons themselves reshape. How deep is the well, how wide is the electron cloud, and how does the potential fade away from the plane?

Thomas-Fermi theory answers these questions in closed form. It treats the electrons at each point as a uniform gas filled up to the local Fermi energy.

## Assumptions and conventions

The donor plane is $z=0$, with $N$ donors per unit area, all ionized and smeared into a uniform sheet. There is no other doping and no applied field. The temperature is zero, and exchange and correlation are left out. The semiconductor has relative permittivity $\kappa$ and $g$ equivalent valleys.

The algebra is in atomic units. $V(z)$ is the potential energy of an electron, with $V=0$ far from the plane, and $\mu$ is the Fermi level. The useful variable is the local Fermi energy

$$U(z)=\mu-V(z).$$

## From state counting to one equation

In a valley with masses $m_1,m_2,m_3$, the states below energy $U$ fill an ellipsoid with semi-axes $\sqrt{2m_iU}$. Its volume is $\tfrac{4\pi}{3}(2mU)^{3/2}$, where $m=(m_1m_2m_3)^{1/3}$. With two spins, $g$ valleys and $1/(2\pi)^3$ states per unit volume of $k$-space,

$$n=2g\,\frac{1}{8\pi^3}\,\frac{4\pi}{3}(2mU)^{3/2}=\frac{g(2mU)^{3/2}}{3\pi^2}\qquad(U>0),$$

and $n=0$ for $U\le 0$.

Electrons repel an electron and donors attract it, so Poisson's equation for its potential energy is

$$V''=-\frac{4\pi}{\kappa}\,n+\frac{4\pi N}{\kappa}\,\delta(z).$$

Since $U''=-V''$,

$$U''=A\,U^{3/2}-\frac{4\pi N}{\kappa}\,\delta(z),\qquad A=\frac{4\pi}{\kappa}\,\frac{g(2m)^{3/2}}{3\pi^2}=\frac{4g(2m)^{3/2}}{3\pi\kappa}.$$

## The first integral and neutrality

Away from the plane, multiply by $U'$. Both sides are then derivatives, and integration gives

$$\tfrac12U'^2=\tfrac25A\,U^{5/2}+C.$$

Neutrality fixes $C$. Take $z>0$. With no net charge and no applied field, $U'\to0$ at infinity. Because $U''\ge0$, the slope rises towards this limit, so $U'\le0$ throughout and $U$ never increases.

Suppose first that $U$ stays positive. It then tends to a limit, which must be zero, since a positive limit would mean infinitely many electrons. Both $U$ and $U'$ vanish at infinity, so $C=0$.

Suppose instead that $U$ reached zero at a finite point. Beyond it there would be no electrons and the slope would be constant, hence zero. Again $C=0$, but the solution found below with $C=0$ does not reach zero at any finite distance, so this case is excluded. (If $U$ were not positive at the plane, there would be no electrons at all.)

Therefore $C=0$ and $\mu=V(\infty)=0$: the Fermi level lies at the distant band edge, and $V=-U$.

## The solution

With $C=0$ and the decreasing branch for $z>0$,

$$U'=-\sqrt{\tfrac{4A}{5}}\;U^{5/4}.$$

Divide by $-4U^{5/4}$. The left side becomes the derivative of $U^{-1/4}$:

$$\frac{d}{dz}U^{-1/4}=-\tfrac14U^{-5/4}U'=\tfrac14\sqrt{\tfrac{4A}{5}}.$$

So $U^{-1/4}$ grows linearly. Writing the integration constant as a shift $z_0$,

$$U^{-1/4}=\tfrac14\sqrt{\tfrac{4A}{5}}\,(z+z_0).$$

The fourth power of the prefactor is $\frac{1}{256}\cdot\frac{16A^2}{25}=\frac{A^2}{400}$. The same argument holds for $z<0$, and continuity of $U$ at the plane gives the same shift there. Hence

$$V(z)=-\frac{c}{(|z|+z_0)^4},\qquad c=\frac{400}{A^2}.$$

From $A^2=128g^2m^3/(9\pi^2\kappa^2)$,

$$c=\frac{225\pi^2\kappa^2}{8g^2m^3}.$$

Integrating Poisson's equation across the plane gives a slope jump of $-4\pi N/\kappa$. By symmetry half of it lies on each side:

$$U'(0^+)=-\frac{4c}{z_0^5}=-\frac{2\pi N}{\kappa}
\quad\Rightarrow\quad
z_0=\left(\frac{2c\kappa}{\pi N}\right)^{1/5}=\left(\frac{225\pi\kappa^3}{4g^2m^3N}\right)^{1/5}.$$

This is the result. The inverse fourth power holds at every $z$ in the shifted distance $|z|+z_0$. The constant $c$ does not contain $N$: heavier doping shortens the shift as $N^{-1/5}$ and deepens the well, $U(0)=c/z_0^4$, as $N^{4/5}$.

In the bare distance the local exponent is

$$-\frac{d\ln U}{d\ln|z|}=\frac{4|z|}{|z|+z_0},$$

which approaches 4 only for $|z|\gg z_0$.

## Width of the electron cloud

The electrons beyond $z$ on one side number $\int_z^\infty n\,dz'=-\frac{\kappa}{4\pi}U'(z)=\frac N2\left(\frac{z_0}{z+z_0}\right)^5$. Counting both sides, the fraction farther than $|z|$ from the plane is $[z_0/(|z|+z_0)]^5$. With $t=|z|/z_0$, the distribution of distances is $5/(1+t)^6$. Writing $t=(1+t)-1$,

$$\frac{\langle|z|\rangle}{z_0}=5\left(\tfrac14-\tfrac15\right)=\tfrac14,\qquad
\frac{\langle z^2\rangle}{z_0^2}=5\left(\tfrac13-\tfrac24+\tfrac15\right)=\tfrac16.$$

The rms width is $z_0/\sqrt6$.

Depth and mean distance are tied by electrostatics alone. For a symmetric neutral layer whose potential vanishes fast enough, $\int_0^\infty zV''dz=[zV'-V]_0^\infty=V(0)$. Inserting $V''=-4\pi n/\kappa$ gives

$$V(0)=-\frac{2\pi N}{\kappa}\langle|z|\rangle .$$

## A GaAs layer

Take rough values for silicon-doped GaAs: $m=0.067$, $\kappa=13$, $g=1$, and $N=5\times10^{12}\ \mathrm{cm^{-2}}=0.05\ \mathrm{nm^{-2}}$. The effective Bohr radius is $a^*=\kappa/m$ in atomic units, or 10.27 nm, so $Na^{*2}=5.27$ and

$$z_0=a^*\left(\frac{225\pi}{4Na^{*2}}\right)^{1/5}=10.27\times(33.5)^{1/5}=20.7\ \mathrm{nm}\;(207\ \text{Å}).$$

The tail constant is $c=3.328\times10^4\ \mathrm{eV\,nm^4}$. Then

$$U(0)=\frac{3.328\times10^4}{(20.73)^4}=0.180\ \mathrm{eV}.$$

The slope beside the plane is $4U(0)/z_0=0.0348$ eV/nm, a field of 0.348 MV/cm. The mean distance is $20.73/4=5.18$ nm and the rms width 8.46 nm. Beyond 10 nm lie $(20.73/30.73)^5=14\%$ of the electrons.

A direct numerical solution of the second-order equation, which does not use the first integral, gives the same depth. A straight-line fit to its $-U/U'$, which equals $(z+z_0)/p$ for a shifted power $p$, returns $p=4.0000$ and a shift of 20.73 nm. For a six-valley case with $m=0.32$, $\kappa=11.9$ and $N=10^{14}\ \mathrm{cm^{-2}}$, the fitted exponent is again 4.0000.

The neutral depth is sharply selected. Start with the same slope but a depth 5% too small. The first integral then leaves, where the well empties, the fraction

$$\sqrt{1-0.95^{5/2}}=0.347$$

of the initial slope. The well ends at 9.6 nm, with 35% of the donor charge uncompensated. With a depth 5% too large, the slope turns positive instead.

## Where the semiclassical picture ends

The local Fermi wave number (the geometric mean of the ellipsoid's three semi-axes, if the valleys are anisotropic) is

$$k=\sqrt{2mU}=\frac{\sqrt{2mc}}{(|z|+z_0)^2}=\frac{15\pi\kappa}{2gm}\,\frac{1}{(|z|+z_0)^2}.$$

Treating the gas as locally uniform requires $1/k$ to change little over its own length:

$$\left|\frac{d}{dz}\frac1k\right|=\frac{4gm}{15\pi\kappa}(|z|+z_0)\ll1.$$

In the example this parameter is 0.17 at the plane and reaches 1 at $|z|=100$ nm. Even there the exponent in bare distance is only 3.3. For this layer, therefore, a pure $|z|^{-4}$ law is not reached within the range of the theory, although the shifted form describes the well where most electrons sit.

In a quantum mean-field description without exchange, a subband bound by energy $E_b$ has a density that falls exponentially, as $e^{-2\sqrt{2mE_b}\,|z|}$ with $m$ the mass along $z$. If all occupied subbands are bound, the potential far out falls exponentially too. The power law belongs to the Thomas-Fermi model, not to the farthest tail of a quantum layer.

## Subbands

Solving the Schrödinger equation in the Thomas-Fermi well, and then self-consistently with Poisson's equation (the Hartree approximation, which also omits exchange, correlation and donor disorder), gives these subband bottoms below the Fermi level:

| Subband | Thomas-Fermi well (meV) | Hartree (meV) |
|---|---|---|
| 0 | 109 | 109 |
| 1 | 42.5 | 42.1 |
| 2 | 19.5 | 19.0 |
| 3 | 7.0 | 6.5 |
| 4 | 2.2 | 1.9 |

Filled to $\mu=0$, the Thomas-Fermi well holds $5.03\times10^{12}\ \mathrm{cm^{-2}}$ on the 0.4 nm grid used here, within 1% of the donor density. The grid makes the lowest Thomas-Fermi level about 0.2 meV too deep: 108.6 meV instead of 108.4 meV. The other table entries shift by up to 0.1 meV on a finer grid, and the Hartree depth below by about 0.2 meV, to 0.182 eV. On the same grid the Hartree depth $\mu-V(0)$ is 0.181 eV and the mean distance 5.20 nm, both within 1% of Thomas-Fermi. The two agreements are linked by the electrostatic relation above, $0.0348\times5.20=0.181$ eV, which gives the depth below the distant band edge; $\mu-V(0)$ differs from it by the small Fermi-level offset discussed next.

Both calculations place hard walls about 100 nm from the plane. The Hartree Fermi level comes out 0.6 meV above the distant band edge, and a sixth subband, 0.1 meV below the Fermi level, also lies above that edge. Both positions depend on where the walls are placed, so they should not be read as properties of an isolated layer. The Fermi level lies 1.7 meV above the edge with walls at 70 nm, 0.09 meV above with walls at 150 nm, and 0.06 meV below with walls at 250 nm, where every occupied subband is bound. Over this range the five tabulated Hartree levels move by 0.1 meV at most, and the mean distance grows from 5.17 to 5.22 nm.

## Exchange

An electron at the Fermi surface of a uniform gas has the exchange energy

$$\Sigma=-\frac{4\pi}{\kappa}\int_{q<k}\frac{d^3q}{(2\pi)^3}\frac{1}{|\mathbf k-\mathbf q|^2}
=-\frac{k}{\pi\kappa}\int_0^1x\ln\frac{1+x}{1-x}\,dx=-\frac{k}{\pi\kappa}.$$

The angular integration produces the logarithm, with $x=q/k$, and the last integral equals 1. This form is for one isotropic valley, as in GaAs. At the plane its size is 0.020 eV, or 11% of $U(0)$; this is a local energy, not the change of depth. Including it in the local relation between density and potential draws the electrons inwards and lowers the depth to about 0.166 eV, or by 8%, far more than the difference between Thomas-Fermi and Hartree. Since it falls as $k$ while $U$ falls as $k^2$, exchange gains on the local Fermi energy outwards and equals it at 42 nm, where the semiclassical parameter is already about 0.5.

## Finite temperature

At temperature $T$ the first integral survives in another form. Let $P(U)$ be the electron pressure, with $dP/dU=n$. Multiplying $U''=4\pi n/\kappa$ by $U'$ and integrating from infinity, where field and pressure vanish, gives

$$\frac{\kappa}{8\pi}U'^2=P(U).$$

At the plane the left side is fixed by $N$, so this equation determines $U(0)=\mu-V(0)$. The result is 0.180 eV at 77 K, unchanged to this accuracy, and 0.171 eV at 300 K, the latter 5% below the zero-temperature depth.

The tail changes more. Far out the gas is dilute and $P=nk_BT$, so $U''=4\pi n/\kappa=U'^2/(2k_BT)$. With $G=-U'$ this reads $G'=-G^2/(2k_BT)$, hence

$$\frac1G=\frac{z+z_1}{2k_BT},\qquad U=-2k_BT\ln(z+z_1)+\text{const}.$$

The potential now varies logarithmically and, in this model with electrons as the only mobile charge, has no finite value at infinity; holes or background dopants end the logarithm in a real crystal. The change is already large where the zero-temperature $U$ equals $k_BT$: at 13 nm for 300 K, 27 nm for 77 K and 77 nm for 4.2 K. At these distances the finite-temperature $U$ has fallen to about zero.

## Set beside a real layer

The mass, permittivity and sheet density are rough but ordinary values for silicon delta doping in GaAs. Real donors do not occupy one perfect plane. Spreading them uniformly over 2 nm, with $N$ held fixed, lowers the depth to 0.164 eV, or by 9%, the largest depth change computed here. The change arises inside the slab. About a fifth of the electrons lie there too, but they reduce the drop in $U$ by nearly the same amount whether or not the donors are spread, so the difference can be estimated from the donors alone. With spread donors the slope grows linearly from zero at the centre to its full value at the edge, so $U$ drops by a quarter of $0.0348\times2$ eV instead of half; the difference is 0.017 eV, against a computed total change of 0.016 eV. Outside the slab the exponent is still 4, with a shift of 20.7 nm.

Nonparabolicity, described by $E(1+\alpha E)=k^2/2m$ with $\alpha=0.58\ \mathrm{eV^{-1}}$, lowers the depth to 0.173 eV, or by 4%. Residual acceptors at $10^{15}\ \mathrm{cm^{-3}}$ would match the calculated electron density at 68 nm. They cut off the tail much closer in, however, because ionized acceptors farther out take electrons from the layer and leave a field. In thick material, where the bands bend by about the 1.5 eV gap, the depleted region extends about 1.5 µm on each side and its charge balances 6% of the donors. The remaining field, about 0.02 MV/cm, ends the electron cloud near 23 nm in Thomas-Fermi theory, while the depth hardly changes. The mean donor spacing, 4.5 nm, is close to the mean electron distance of 5.2 nm; the smooth-sheet assumption is therefore marginal near the plane, and its effect has not been computed. Full ionization is also an assumption: at sheet densities of this order and above, DX centres and self-compensation of silicon can hold the electron density below the donor density, and neither is in the model. A nearby surface or gate adds a field and breaks the neutrality condition that set $C=0$.

Two other processes are shut out by energy. With a rough Γ–L separation of 0.3 eV, the L valleys at the plane stay above the Fermi level and are empty at zero temperature. The depth is 12% of a rough 1.5 eV gap, so valence and conduction states do not overlap in energy across this isolated layer, and interband tunnelling has no final states. Further values are in the numerical output below.

## Computed results

```
input: mass 0.067 m_e, permittivity 13.0, valleys 1
input: donor sheet density 5.0e+12 cm^-2
input: gap 1.5 eV, Gamma-L separation 0.3 eV (rough)
effective Bohr radius 10.27 nm
tail constant c 3.3282e+04 eV nm^4
shift z0 20.73 nm = 207.3 angstrom
depth U(0) from formula 0.1803 eV
depth U(0) from shooting 0.1803 eV
fitted exponent 4.0000, fitted shift 20.73 nm
six-valley test: exponent 4.0000, depth 0.3922 eV
field beside the plane 0.348 MV/cm
electron density at the plane 6.03e+18 cm^-3
mean |z| 5.18 nm, rms width 8.46 nm
electron fraction beyond 10 nm 0.1397
U at 10 nm: formula 37.335 meV, shooting 37.335 meV
U at 20 nm: formula 12.097 meV, shooting 12.097 meV
U at 40 nm: formula 2.447 meV, shooting 2.447 meV
U at 60 nm: formula 0.784 meV, shooting 0.784 meV
depth 5% too small: well empties at 9.6 nm
  uncompensated share of donor charge 0.347
gradient parameter |d(1/k)/dz| at the plane 0.171
gradient parameter reaches 1 at |z| = 100.2 nm
bare-distance exponent there 3.31
exchange energy at the plane 0.0199 eV
exchange equals U at |z| = 41.7 nm
U falls to kT at 4.2 K at |z| = 77.2 nm
U falls to kT at 77 K at |z| = 26.6 nm
U falls to kT at 300 K at |z| = 13.0 nm
depth at 77 K 0.1797 eV, at 300 K 0.1711 eV
nonparabolicity 0.580 eV^-1, depth 0.1730 eV
donors spread over 2.0 nm: depth 0.1644 eV
  exponent outside 4.0000, shift 20.68 nm
density falls to 1e+15 cm^-3 at 67.7 nm
mean donor spacing 4.47 nm
depth/gap 0.120, depth/Gamma-L 0.601
Hartree depth mu - V(0) 0.1814 eV, mean |z| 5.20 nm
Hartree Fermi level from far band edge 0.58 meV
sheet density held by Thomas-Fermi well 5.034e+12 cm^-2
subband 0 below Fermi level: Thomas-Fermi well 108.6 meV, Hartree 108.9 meV
subband 1 below Fermi level: Thomas-Fermi well 42.5 meV, Hartree 42.1 meV
subband 2 below Fermi level: Thomas-Fermi well 19.5 meV, Hartree 19.0 meV
subband 3 below Fermi level: Thomas-Fermi well 7.0 meV, Hartree 6.5 meV
subband 4 below Fermi level: Thomas-Fermi well 2.2 meV, Hartree 1.9 meV
subband 5 below Fermi level: Thomas-Fermi well 0.2 meV, Hartree 0.1 meV
```
